# Thermal noise of the Mott–Gurney space-charge-limited diode

An n⁺νn⁺ silicon diode whose current is limited by the space charge of its own injected electrons follows $I\propto V^2$. Its low-frequency current noise is

$$S_I = 8k_BT\,g = 16k_BT\,\frac{I}{V},\qquad g=\frac{dI}{dV}.$$

This is twice the value $4k_BTg$ that the Nyquist formula would give for the differential conductance. Nyquist's theorem holds for thermal equilibrium, and a diode carrying direct current is not in equilibrium, so the noise has to be derived from its local sources.

## Premises and conventions

1. **Geometry.** The ν layer extends from the cathode at $x=0$ to the anode at $x=L$, with cross-section $A$. All quantities depend on $x$ and $t$ and are averages over $A$.
2. **Charge.** Free electrons of density $n$ are the whole space charge. There are no traps and no holes, and the donor charge of the ν layer is set to zero.
3. **Cold carriers.** The mobility $\mu$ is independent of field. The velocity fluctuations are those of electrons at the lattice temperature $T$, so the Einstein relation $D=\mu k_BT/e$ holds, and fluctuations at different positions are uncorrelated.
4. **Drift.** The current driven by the density gradient is omitted.
5. **Contacts.** The cathode supplies electrons without limit and holds the field at $x=0$ at zero at all times. The anode collects every arriving electron.
6. **Small, slow noise.** Fluctuations are treated to first order, at angular frequencies $\omega$ with $\omega\tau_L\ll1$, where $\tau_L$ is the transit time.

Let $F=d\varphi/dx\ge0$ be the gradient of the potential $\varphi$, with $\varphi(0)=0$ and $\varphi(L)=V$. Electrons drift towards the anode with velocity $\mu F$. The current density $J=I/A$ is counted positive from anode to cathode. Spectral densities are one-sided, per hertz, and $e>0$ is the elementary charge.

## Step 1: the steady state

With permittivity $\varepsilon$, Poisson's equation is $en=\varepsilon\,dF/dx$. Inserting it into the drift current gives

$$J=en\mu F=\varepsilon\mu F\frac{dF}{dx}=\frac{\varepsilon\mu}{2}\frac{d(F^2)}{dx}.$$

Since $J$ does not depend on $x$ and $F(0)=0$, integration yields

$$F=b\sqrt{x},\qquad b=\sqrt{\frac{2J}{\varepsilon\mu}}.$$

A second integration gives the voltage:

$$V=\int_0^L F\,dx=\frac23\,bL^{3/2}.$$

Eliminating $b$ leaves the Mott–Gurney law,

$$I=\frac98\,\varepsilon\mu A\frac{V^2}{L^3}.$$

Because $I\propto V^2$, the differential conductance and resistance are

$$g=\frac{2I}{V},\qquad r=\frac1g=\frac{V}{2I}.$$

## Step 2: the local noise source

A slice of thickness $\Delta x$ has conductance $e\mu nA/\Delta x$. By premise 3, its short-circuit current noise is $4k_BT\,e\mu nA/\Delta x$.

Represent this noise by a random current density $h(x,t)$ with spectral density $K(x)\,\delta(x-x')$. The short-circuit current of the slice is $A$ times the average of $h$ over $\Delta x$, and its spectral density is $A^2K/\Delta x$. Equating the two expressions gives

$$K(x)=\frac{4k_BT\,e\mu n(x)}{A}.$$

## Step 3: how the field responds

The total current density, including displacement current, is the same at every $x$. Its first-order fluctuation is

$$\delta J=\varepsilon\mu\frac{\partial(F\,\delta F)}{\partial x}+\varepsilon\frac{\partial\,\delta F}{\partial t}+h.$$

The first term contains both the change of velocity and the change of density, since $\delta(F\,\partial F/\partial x)=\partial(F\,\delta F)/\partial x$.

Take a time factor $e^{i\omega t}$, set $w=F\,\delta F$, and use the drift time $\tau(x)=\int_0^x dx'/(\mu F)$ as coordinate. Then $\mu F\,\partial/\partial x=\partial/\partial\tau$. Multiplying the equation by $F/\varepsilon$ gives

$$\frac{dw}{d\tau}+i\omega w=\frac{F}{\varepsilon}(\delta J-h).$$

The cathode condition gives $w(0)=0$. With $F\,d\tau'=dx'/\mu$, the solution is

$$\varepsilon\mu F\,\delta F=\int_0^x e^{-i\omega(\tau-\tau')}\,(\delta J-h)\,dx'.$$

The largest phase is $\omega\tau_L$, with

$$\tau_L=\int_0^L\frac{dx}{\mu F}=\frac43\,\frac{L^2}{\mu V}.$$

For $\omega\tau_L\ll1$ the exponential is replaced by 1, which leaves

$$\varepsilon\mu F\,\delta F=x\,\delta J-\int_0^x h(x')\,dx'.$$

A source at $x'$ therefore changes the field at every point between $x'$ and the anode. This is the space-charge coupling.

## Step 4: the terminal equation

Divide by $\varepsilon\mu F$ and integrate over the layer. The coefficient of $\delta I=A\,\delta J$ is

$$\int_0^L\frac{x\,dx}{\varepsilon\mu AF}=\frac{2L^{3/2}}{3\varepsilon\mu Ab}=\frac{V}{2I}=r,$$

where $V=\tfrac23bL^{3/2}$ and $I=\tfrac12A\varepsilon\mu b^2$ were used. In the noise term, exchanging the order of integration gives

$$\delta V=r\,\delta I-\int_0^L Z(x)\,h(x)\,dx,$$

$$Z(x)=\int_x^L\frac{dx'}{\varepsilon\mu F(x')}=\frac{2}{\varepsilon\mu b}\left(\sqrt L-\sqrt x\right).$$

The weight $Z$ is largest at the cathode and vanishes at the anode.

## Step 5: voltage noise at constant current

Set $\delta I=0$. Since sources at different positions are uncorrelated, their contributions add as powers:

$$S_V=\int_0^L Z^2K\,dx.$$

From Step 1, $e\mu n=\varepsilon\mu\,dF/dx=\varepsilon\mu b/(2\sqrt x)$. Hence

$$S_V=\frac{8k_BT}{\varepsilon\mu Ab}\int_0^L\frac{(\sqrt L-\sqrt x)^2}{\sqrt x}\,dx.$$

With $u=\sqrt x$ and $dx=2u\,du$, the integral becomes

$$2\int_0^{\sqrt L}(\sqrt L-u)^2du=\frac23L^{3/2}.$$

Comparison with the expression for $r$ in Step 4 gives

$$S_V=8k_BT\,\frac{2L^{3/2}}{3\varepsilon\mu Ab}=8k_BT\,r=8k_BT\,\frac{dV}{dI}.$$

The same integral shows where the noise originates. The sources between the cathode and $x$ produce the fraction $1-(1-\sqrt{x/L})^3$ of $S_V$. Half of it therefore comes from the region up to

$$x_{1/2}=L\left(1-2^{-1/3}\right)^2.$$

## Step 6: current noise at constant voltage

Set $\delta V=0$ in the terminal equation. Then $\delta I=g\int_0^L Zh\,dx$, so

$$S_I=g^2S_V=8k_BT\,g=16k_BT\,\frac IV.$$

The Fano factor compares this with full shot noise $2eI$:

$$\mathcal F=\frac{S_I}{2eI}=\frac{8k_BT}{eV}.$$

Mobility, permittivity, length and area cancel from $\mathcal F$. At fixed temperature it falls as $1/V$.

## Step 7: the condition for omitting diffusion

The steady state tells us when premise 4 is consistent. From $n\propto x^{-1/2}$, the ratio of diffusion current to drift current is

$$\frac{D\,|dn/dx|}{n\mu F}=\frac{k_BT}{e}\,\frac{1}{2xF}=\frac{k_BT}{3e\varphi(x)},\qquad \varphi(x)=V\left(\frac xL\right)^{3/2}.$$

The ratio is small where the potential has risen well above $k_BT/e$. It grows towards the cathode, so premise 4 requires $eV\gg k_BT$, and the formula for $S_I$ must not be continued to $V\to0$.

## Numerical illustration: a 40-micron diode at 10 V

Take $L=$ 40 µm, $V=$ 10 V and $T=$ 300 K. The relative permittivity of silicon is 11.7 (compiled value, Ioffe Institute, 300 K). The model uses an assumed mobility of 1000 cm²/(V s) and an assumed area of 0.1 mm².

| Quantity | Formula | Value |
|---|---|---|
| Current | $9\varepsilon\mu AV^2/(8L^3)$ | 1.82 mA |
| Differential conductance | $2I/V$ | 0.364 mA/V |
| Voltage noise, constant current | $8k_BT/g$ | 9.10 × 10⁻¹⁷ V²/Hz |
| Current noise, constant voltage | $8k_BTg$ | 1.21 × 10⁻²³ A²/Hz |
| Full shot noise, for comparison | $2eI$ | 5.84 × 10⁻²² A²/Hz |
| Fano factor | $8k_BT/(eV)$ | 0.0207 |
| Transit time | $(4/3)\,L^2/(\mu V)$ | 2.13 ns |

In a band from zero to 10⁶ Hz, the rms noise current is $\sqrt{S_I\,\Delta f}=$ 3.47 nA. At the upper edge of this band $\omega\tau_L=$ 0.0134, in accordance with premise 6.

The other premises translate into these conditions for the example:

- **Cold carriers:** the premise must hold up to the anode field $(3/2)(V/L)=$ 3.75 kV/cm.
- **Donor charge:** the injected density is lowest at the anode, where it is $3\varepsilon V/(4eL^2)=$ 3.03 × 10¹² cm⁻³. The donor density of the ν layer must be small compared with this value.
- **Diffusion:** half of $S_V$ comes from the first 1.70 µm. At that plane the ratio of diffusion to drift current is 0.0981, and at the anode it is 8.62 × 10⁻⁴.

Under these premises, the diode's current noise is twice $4k_BTg$ and a fraction 0.0207 of full shot noise.